\section*{Singlet Weights and the Loss of Recombination Contrast under Strong Exchange, part 1}

(Sections cited here and not found follow in the second part.)

\section{Levels, lines and decay rates}

\textbf{Q.} Which pair are we speaking of, and what do you call its contrast?

\textbf{A.} Two electrons with spins $a$ and $b$ sit close together, for example one on a silicon dangling bond at the Si/SiO$_2$ interface and one in a shallow trap nearby. The electron in the trap can pass to the dangling bond, which then holds two electrons and captures a hole. I call this the recombination of the pair, and it is faster when the two spins form a singlet. A microwave field that turns the spins can therefore change the recombination current. If $R_{\rm off}$ and $R_{\rm on}$ are the steady recombination rates without and with resonant microwaves, the contrast is
\begin{equation}
C=\frac{R_{\rm on}-R_{\rm off}}{R_{\rm off}} .
\end{equation}
I divide energies by $\hbar$, so that they are angular frequencies, and take
\begin{equation}
H=\omega_aS_{az}+\omega_bS_{bz}+J\,\mathbf S_a\!\cdot\!\mathbf S_b ,
\end{equation}
with dimensionless spin operators. The mean Larmor frequency is $\bar\omega=(\omega_a+\omega_b)/2$, and the Larmor difference is $d=\omega_a-\omega_b$. I take $J>0$. Dipolar coupling is left out for now.

\textbf{Q.} With your sign of $J$, which state is lowest in the absence of a field?

\textbf{A.} The singlet. For total spin $\mathbf S=\mathbf S_a+\mathbf S_b$, squaring gives $\mathbf S^2=\mathbf S_a^2+\mathbf S_b^2+2\mathbf S_a\!\cdot\!\mathbf S_b$, and each single spin contributes $3/4$. Hence
\begin{equation}
\mathbf S_a\!\cdot\!\mathbf S_b=\tfrac12\left(\mathbf S^2-\tfrac32\right),
\end{equation}
which is $-3/4$ for the singlet, where $\mathbf S^2=0$, and $+1/4$ for the triplet, where $\mathbf S^2=2$. The singlet lies lower by $J$.

\textbf{Q.} If exchange sorts the states into singlet and triplet, what can mix them?

\textbf{A.} The difference of the two Larmor frequencies. Write the Zeeman part as
\begin{equation}
\omega_aS_{az}+\omega_bS_{bz}=\bar\omega(S_{az}+S_{bz})+\frac d2(S_{az}-S_{bz}),
\end{equation}
which is checked by collecting the factors of $S_{az}$ and $S_{bz}$. Take
\begin{equation}
|S\rangle=\frac{|\!\uparrow\downarrow\rangle-|\!\downarrow\uparrow\rangle}{\sqrt2},\qquad
|T_0\rangle=\frac{|\!\uparrow\downarrow\rangle+|\!\downarrow\uparrow\rangle}{\sqrt2}.
\end{equation}
The sum $S_{az}+S_{bz}$ gives zero on both. The difference $S_{az}-S_{bz}$ leaves $|\!\uparrow\downarrow\rangle$ unchanged and reverses the sign of $|\!\downarrow\uparrow\rangle$. It therefore turns $|T_0\rangle$ into $|S\rangle$ and $|S\rangle$ into $|T_0\rangle$. The states $|T_+\rangle=|\!\uparrow\uparrow\rangle$ and $|T_-\rangle=|\!\downarrow\downarrow\rangle$ give zero under the difference, so they stay pure, with energies $J/4\pm\bar\omega$.

\textbf{Q.} Then how much singlet does each of the two mixed states contain?

\textbf{A.} In the basis $|S\rangle,|T_0\rangle$ the Hamiltonian is
\begin{equation}
\begin{pmatrix}-3J/4&d/2\\ d/2&J/4\end{pmatrix}
=-\frac J4\,\mathbf 1+\frac12M,\qquad
M=\begin{pmatrix}-J&d\\ d&J\end{pmatrix}.
\end{equation}
Multiplying $M$ by itself gives $M^2=(J^2+d^2)\mathbf 1$, because the off-diagonal products $-Jd+dJ$ cancel. As $M$ has zero trace, its eigenvalues are $\pm\Omega$ with
\begin{equation}
\Omega=\sqrt{J^2+d^2}.
\end{equation}
The upper level $u$ and the lower level $l$ have the energies
\begin{equation}
E_u=-\frac J4+\frac\Omega2,\qquad E_l=-\frac J4-\frac\Omega2 .
\end{equation}
The projectors on them are $(\mathbf 1\pm M/\Omega)/2$: each gives one on its own eigenvector and zero on the other. The singlet weight of a level is the $SS$ element of its projector. Since $M_{SS}=-J$,
\begin{equation}
w_u=\frac12\left(1-\frac J\Omega\right),\qquad
w_l=\frac12\left(1+\frac J\Omega\right).
\label{weights}
\end{equation}
They add up to one, as there is one singlet to share.

\textbf{Q.} What do these weights say in the two limits?

\textbf{A.} At $J=0$ both are $1/2$: the eigenstates are then $|\!\uparrow\downarrow\rangle$ and $|\!\downarrow\uparrow\rangle$, each half singlet. For large $J$ the difference $1-J/\Omega$ is small, and it is better to multiply above and below by $\Omega+J$. With $\Omega^2-J^2=d^2$,
\begin{equation}
w_u=\frac{\Omega-J}{2\Omega}=\frac{d^2}{2\Omega(\Omega+J)}\simeq\frac{d^2}{4J^2}\qquad(J\gg d).
\label{small}
\end{equation}
Because $\Omega\ge J$, the last expression is also an upper bound on $w_u$. The upper state becomes $T_0$ and the lower one the singlet. For negative $J$ the level energies and the weights \eqref{weights} still hold, but $u$ becomes the singlet, and the lines that lead to it are then the outer ones. I keep to $J>0$ in what follows.

\textbf{Q.} At which frequencies would microwaves act?

\textbf{A.} A transverse field changes the total $S_z$ by one, so it connects $T_\pm$ with $u$ and $l$. Subtracting the energies gives
\begin{align}
E_{T_+}-E_u&=\bar\omega+\frac{J-\Omega}2, &
E_u-E_{T_-}&=\bar\omega-\frac{J-\Omega}2,\\
E_{T_+}-E_l&=\bar\omega+\frac{J+\Omega}2, &
E_l-E_{T_-}&=\bar\omega-\frac{J+\Omega}2 .
\end{align}
I call the first two the inner lines and the last two the outer lines. In order of frequency, the gaps between neighbours are $J$, $\Omega-J$ and $J$. For large $J$ the inner lines close up on $\bar\omega$, their gap being about $d^2/(2J)$, while the outer lines move away to about $\bar\omega\pm J$.

I assume that $J$ stays below $\bar\omega$, and away from the value at which $l$ meets $T_-$. Near that crossing, weak couplings absent from $H$ could mix the two.

\textbf{Q.} Are all four lines equally strong?

\textbf{A.} No. I keep the component of the microwave field that rotates with the spins, and I take its action on both spins as equal, which neglects the small difference of their $g$ factors. This needs a drive that is weak compared with $\bar\omega$ and, on the outer lines, also $J\ll\bar\omega$; I give the size of the error with the numbers below. In the frame rotating at the microwave frequency $\omega$, the mean Larmor frequency becomes $\bar\omega-\omega$, and the drive is the constant term $\omega_1(S_{ax}+S_{bx})$. Exchange does not change under a common rotation of both spins.

Each $S_x$ flips its own spin with the factor $1/2$, so
\begin{equation}
(S_{ax}+S_{bx})|T_+\rangle=\frac{|\!\downarrow\uparrow\rangle+|\!\uparrow\downarrow\rangle}{2}=\frac{|T_0\rangle}{\sqrt2},
\end{equation}
and the same holds for $|T_-\rangle$. The drive thus reaches a mixed level through its $T_0$ part, whose weight is $1-w_i$. The squared coupling is
\begin{equation}
V_i^2=\frac{\omega_1^2}{2}(1-w_i),\qquad i=u,l .
\label{drive}
\end{equation}
For an outer line, $1-w_l=w_u$, and hence $V_l^2=\omega_1^2w_u/2$. When $J\gg d$ the outer lines are weak, but they lead to a level that is nearly a pure singlet.

\textbf{Q.} Now the recombination. How do pairs enter and leave?

\textbf{A.} They are born at a total rate $G$ with unpolarised spins, so each of the four states receives $p=G/4$. A pair dissociates at rate $k$ whatever its spin state. It recombines at rate $r_S$ from the singlet and at rate $r_T$ from any triplet state, with $r_S>r_T$. I define
\begin{equation}
g=k+r_T,\qquad \Delta=r_S-r_T .
\end{equation}
Here $g$ is a rate; the $g$ factors of the spins will be named in words. If $P_S$ projects on the singlet, the loss operator is
\begin{equation}
K=k\mathbf 1+r_SP_S+r_T(\mathbf 1-P_S)=g\mathbf 1+\Delta P_S .
\end{equation}
Let $\rho$ be the density matrix, scaled so that its trace is the number $N$ of pairs present. Its steady state obeys
\begin{equation}
0=-i[H,\rho]-\tfrac12(K\rho+\rho K)+p\,\mathbf 1 .
\label{master}
\end{equation}
The symmetric product is the model of loss: a state with decay rate $a$ loses population at rate $a$, and a coherence between states with decay rates $a$ and $b$ fades at rate $(a+b)/2$. No spin relaxation and no further dephasing are included.

\textbf{Q.} Why should turning spins change the current at all? Every pair that is born must end somehow.

\textbf{A.} Yes, and that fixes the current. The trace of \eqref{master} removes the commutator and leaves ${\rm Tr}(K\rho)=4p=G$. Recombination is the whole loss less the dissociation, so
\begin{equation}
R={\rm Tr}(K\rho)-k\,{\rm Tr}\rho=G-kN .
\label{balance}
\end{equation}
Microwaves change the current by changing the number of pairs waiting. If $k=0$ and $r_T>0$, every pair recombines in the end, $R=G$, and there is no contrast for any $J$. The signal needs dissociation as a rival to recombination.

\textbf{Q.} You have mixed levels, but the loss acts on the singlet. May each level be given a decay rate of its own?

\textbf{A.} On the diagonal it may: the mean of $K$ in a level is
\begin{equation}
\gamma_{T_\pm}=g,\qquad \gamma_i=g+\Delta w_i\quad(i=u,l).
\label{decay}
\end{equation}
But $K$ also has an element between $u$ and $l$. The singlet amplitudes in the two levels have sizes $\sqrt{w_u}$ and $\sqrt{w_l}$, so with a suitable choice of phases
\begin{equation}
K_{ul}=\Delta\sqrt{w_uw_l}=\frac{\Delta d}{2\Omega},
\end{equation}
because $w_uw_l=(1-J^2/\Omega^2)/4=d^2/(4\Omega^2)$. This element creates a coherence. With $\Gamma=(\gamma_u+\gamma_l)/2=g+\Delta/2$ and populations $n_u,n_l$, the $ul$ element of \eqref{master} without drive reads
\begin{equation}
0=-(i\Omega+\Gamma)\rho_{ul}-\tfrac12K_{ul}(n_u+n_l).
\end{equation}
The coherence acts back on each population through the term $-K_{ul}\,{\rm Re}\,\rho_{ul}$. Solving for $\rho_{ul}$ and taking the real part,
\begin{equation}
-K_{ul}\,{\rm Re}\,\rho_{ul}=\frac{K_{ul}^2\,\Gamma\,(n_u+n_l)}{2(\Omega^2+\Gamma^2)} .
\end{equation}
Since $u$ decays more slowly than $l$, $n_u+n_l\le2n_u$. The term is then at most $\Delta^2w_uw_l\Gamma n_u/\Omega^2$. Relative to the loss $\Delta w_un_u$ that the singlet part causes in $u$, this is at most $\Delta\Gamma/\Omega^2$. For $\Omega\gg\Delta$ and $\Omega\gg g$ the coherence may be dropped, and \eqref{decay} gives the decay of the levels.

\textbf{Q.} What is the current before the microwaves are switched on?

\textbf{A.} Each level fills at rate $p$ and empties at its own rate, so its population is $p/\gamma_i$. Therefore
\begin{equation}
N_{\rm off}=\frac G4\left(\frac2g+\frac1{\gamma_u}+\frac1{\gamma_l}\right),\qquad R_{\rm off}=G-kN_{\rm off}.
\label{off}
\end{equation}

\textbf{Q.} Could the contrast stay finite at large $J$ because this background vanishes too?

\textbf{A.} It does not vanish. For $J/d\to\infty$ the weights tend to $w_u=0$ and $w_l=1$, and
\begin{equation}
R_{\rm off}\to G\left[1-\frac k4\left(\frac3g+\frac1{g+\Delta}\right)\right].
\end{equation}
Because $k\le g$, the triplet part of the bracket takes away at most $3/4$. What remains is at least $\frac14[1-k/(g+\Delta)]$, and this is positive because $g+\Delta=k+r_S$ exceeds $k$. It is the recombination of pairs born as singlets. The fate of the contrast is therefore decided by its numerator.

\section{Resonance and the limit of strong exchange}

\textbf{Q.} Before you drive the pair, remind me what we have.

\textbf{A.} The mixed levels $u$ and $l$ are split by $\Omega=\sqrt{J^2+d^2}$, and their singlet weights are $w_{u,l}=(1\mp J/\Omega)/2$, with $w_u\simeq d^2/(4J^2)$ for $J\gg d$. Each of the four levels is fed at rate $p=G/4$. The levels $T_\pm$ decay at rate $g=k+r_T$, and $u$ and $l$ at $\gamma_i=g+\Delta w_i$, where $\Delta=r_S-r_T$. A drive of strength $\omega_1$ couples $T_\pm$ to level $i$ with $V_i^2=\omega_1^2(1-w_i)/2$. The current is $R=G-kN$, where $N$ is the number of pairs present.

\textbf{Q.} Then take one line in resonance. How does the drive move population?

\textbf{A.} Let level 1 be $T_+$ or $T_-$ with decay rate $a=g$, and level 2 a mixed level with decay rate $b=\gamma_i$. In the rotating frame they are degenerate and coupled by $V$. The coherence obeys
\begin{equation}
0=-iV(n_2-n_1)-\frac{a+b}2\rho_{12}
\quad\Rightarrow\quad
\rho_{12}=-\frac{2iV(n_2-n_1)}{a+b}.
\end{equation}
The drive feeds level 1 at the rate $-iV(\rho_{21}-\rho_{12})$. As $\rho_{21}$ is the complex conjugate of $\rho_{12}$, this rate is
\begin{equation}
-iV\,\frac{4iV(n_2-n_1)}{a+b}=W(n_2-n_1),\qquad W=\frac{4V^2}{a+b}.
\end{equation}
In the steady state the drive thus acts as an exchange of population at rate $W$:
\begin{align}
(a+W)n_1-Wn_2&=p, & (b+W)n_2-Wn_1&=p .
\end{align}
The determinant of this pair of equations is $D=ab+W(a+b)$, and the solution is $n_1=p(b+2W)/D$, $n_2=p(a+2W)/D$.

\textbf{Q.} The resonance merely exchanges pairs. Why does their total number change?

\textbf{A.} The slower level holds more pairs, and the exchange sends some of them to the faster level. Without drive the two levels hold $p(a+b)/(ab)$ pairs. The decrease caused by the drive is
\begin{align}
\delta N&=p\left[\frac{a+b}{ab}-\frac{a+b+4W}{D}\right]\nonumber\\
&=p\,\frac{(a+b)[ab+W(a+b)]-ab(a+b+4W)}{abD}\nonumber\\
&=pW\,\frac{(a+b)^2-4ab}{abD}
=\frac{pW(a-b)^2}{ab[ab+W(a+b)]}.
\end{align}
By $R=G-kN$ the current rises by $k\,\delta N$. Inserting $W(a+b)=4V^2$,
\begin{equation}
R_{\rm on}-R_{\rm off}=\frac{kG}{4}\,\frac{(a-b)^2}{ab(a+b)}\,\frac{4V^2}{4V^2+ab}.
\label{line}
\end{equation}
The change is never negative, and it vanishes if the two decay rates are equal. The last factor measures saturation and tends to one for a strong drive.

\textbf{Q.} When may one line be treated alone?

\textbf{A.} When the drive barely acts on its neighbours. A detuning $\delta$ replaces $(a+b)/2=\Gamma_{12}$ by $\Gamma_{12}+i\delta$ in the coherence, up to the sign of $\delta$. The exchange rate becomes $2V^2\Gamma_{12}/(\Gamma_{12}^2+\delta^2)$, and this has to be small compared with $g$ on the neighbouring line. The detuning must also be large compared with $V$. The relevant spacings are $J$ and $\Omega-J$, so \eqref{line} can fail at very small $J$ and again at very large $J$.

\textbf{Q.} That is my worry. At very large $J$ the two inner lines merge, so your formula fails in the limit you want.

For a single isolated line, \eqref{line} now gives the change of current caused by the microwaves, from the decay rates of the two levels and the strength of the drive. It remains to treat very large $J$, where the inner lines merge, and to find whether the contrast vanishes there.
